# Electron Spin Polarization from Circularly Polarized Absorption in GaAs

## Problem

In GaAs the conduction-band edge is built from an s-like orbital $S$. The valence-band edge is built from three p-like orbitals $X,Y,Z$, which spin-orbit coupling splits into a $J=3/2$ level and, lower by $\Delta$, a $J=1/2$ level (the split-off band). Light travels along $z$ with polarization vector $\mathbf e=(\hat{\mathbf x}+i\hat{\mathbf y})/\sqrt2$, so each photon carries angular momentum $+1$ along $z$. Define

$$P=\frac{N_\uparrow-N_\downarrow}{N_\uparrow+N_\downarrow}$$

for the conduction electrons at the moment of creation, with spin measured along $z$.

**(a)** Find the relative absorption strengths from the valence states $|J,m\rangle$, with $m$ referred to $z$. Find $P$ for the $J=3/2$ states alone and for all six states weighted equally.

**(b)** In a bulk crystal with spherical valence bands (band warping neglected), the heavy and light holes are quantized along their wave vector $\mathbf k$, which points in every direction, and they have different densities of states. What is $P$ just above the gap?

**(c)** Express $P$ for any spherical band through $\langle\mathbf L\cdot\boldsymbol\sigma\rangle$ of its valence states.

**(d)** Let $q=k^2/2$ and let $\Pi_{\mathbf n}$ project onto the p orbital pointing along $\mathbf n=\mathbf k/k$. Use the valence Hamiltonian

$$H=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1)-q\left[(g_1-2g)+6g\,\Pi_{\mathbf n}\right],$$

and the conduction energy $E_g+q/m_e$. Take the round parameters $E_g=1.5$ eV, $\Delta=0.3$ eV, $m_e=0.07$, $g_1=7$, $g=2.5$, of the rough size found in GaAs. How does $P$ depend on photon energy, and does it vanish when the split-off band is reached?

Use atomic units in the algebra. Assume electric-dipole transitions, a pure s conduction band with degenerate spins, and a momentum matrix element independent of $k$. Neglect excitons, strain and spin relaxation.

## Solution

### (a) Strengths for a fixed axis

The transition operator is $\mathbf e\cdot\mathbf p$, which does not act on spin. A half-turn about the cubic $x$ axis leaves $S$ and $p_x$ unchanged but reverses $Y$ and $Z$, so $\langle S|p_x|Y\rangle=\langle S|p_x|Z\rangle=0$. The other axes behave alike, and the threefold axes make the diagonal elements equal:

$$\langle S|p_i|X_j\rangle=p_0\,\delta_{ij}.$$

An orbital with Cartesian components $v_j$ therefore has amplitude $p_0\,\mathbf e\cdot\mathbf v$. For $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$ and $|0\rangle=Z$,

$$\langle S|\mathbf e\cdot\mathbf p|{-1}\rangle=\frac{p_0}{2}\left[1+i(-i)\right]=p_0,$$

$$\langle S|\mathbf e\cdot\mathbf p|{+1}\rangle=-\frac{p_0}{2}(1+i\cdot i)=0,$$

and $|0\rangle$ also gives zero. The photon raises the orbital projection from $-1$ to $0$.

Next we need the $|{-1}\rangle$ content of each coupled state. Start from $|\tfrac32,-\tfrac32\rangle=|{-1}\downarrow\rangle$ and apply $J_+=L_++S_+$. The left side gives $\sqrt3\,|\tfrac32,-\tfrac12\rangle$ and the right side gives $\sqrt2\,|0\downarrow\rangle+|{-1}\uparrow\rangle$. Hence

$$|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,|0\downarrow\rangle+\sqrt{\tfrac13}\,|{-1}\uparrow\rangle,$$

and the orthogonal combination is

$$|\tfrac12,-\tfrac12\rangle=\sqrt{\tfrac13}\,|0\downarrow\rangle-\sqrt{\tfrac23}\,|{-1}\uparrow\rangle.$$

States with $m>0$ contain no $|{-1}\rangle$ orbital. In units of $|p_0|^2$ the strengths are

- $|\tfrac32,-\tfrac32\rangle$: $1$, spin down;
- $|\tfrac32,-\tfrac12\rangle$: $1/3$, spin up;
- $|\tfrac12,-\tfrac12\rangle$: $2/3$, spin up.

The ratio is $3:1:2$. For $J=3/2$ alone,

$$P=\frac{1/3-1}{1/3+1}=-\frac12,$$

which is 50 percent polarization, opposite to the photon's angular momentum. Equal weighting of all six states gives $1/3+2/3-1=0$. The opposite helicity excites $|{+1}\rangle$ instead, and every spin reverses.

### (b) Bulk holes near the gap

Let $\mathbf k$ make an angle $\theta$ with the beam and write $c=\cos\theta$. Choose the right-handed axes

$$\mathbf u_1=(c,0,-\sin\theta),\quad \mathbf u_2=(0,1,0),\quad \mathbf n=(\sin\theta,0,c).$$

Then $\mathbf e\cdot\mathbf u_1=c/\sqrt2$ and $\mathbf e\cdot\mathbf u_2=i/\sqrt2$. The two heavy-hole states have orbitals $(\mathbf u_1\pm i\mathbf u_2)/\sqrt2$, up to a phase, with spin up or down along $\mathbf n$ respectively. Their strengths are

$$\left|\frac{c\mp1}{2}\right|^2=\frac{(1\mp c)^2}{4}.$$

The total is $F_h=(1+c^2)/2$. The spin along $\mathbf n$, up minus down, is $[(1-c)^2-(1+c)^2]/4=-c$. Its projection on $z$ brings another factor $c$, so $S_h=-c^2$.

Summed over a complete set of $J=3/2$ states, strength and spin are traces and do not depend on the quantization axis. By part (a) they are $4/3$ and $-2/3$. The light-hole pair supplies the remainder:

$$F_l=\frac43-\frac{1+c^2}{2}=\frac56-\frac{c^2}{2},\qquad S_l=c^2-\frac23.$$

Over all directions the average of $c^2$ is $1/3$. This gives $F_h=F_l=2/3$ and $S_h=S_l=-1/3$. Each band separately has $P=-1/2$, so the result near the gap does not depend on the hole masses.

This differs from attaching the fixed-axis strengths 3 and 1 to the bulk heavy and light bands. Near the gap the pair energy is $q/\mu$ with $1/\mu=1/m_e+1/m_{\rm hole}$, and the joint density of states is proportional to $\mu^{3/2}$. With the parameters of part (d), $1/\mu_h=14.29+2=16.29$ and $1/\mu_l=14.29+12=26.29$, so $D_h/D_l=(26.29/16.29)^{3/2}=2.05$. The fixed-axis assignment would give

$$-\frac{3(2.05)-1}{3(2.05)+1}=-0.72,$$

which is wrong for the bulk because it treats every $\mathbf k$ as parallel to the beam. For $\mathbf k$ really along the beam ($c=1$), the heavy pair has $P=-1$ and the light pair $P=+1$. Strain along $z$ that separates the $m=\pm3/2$ and $m=\pm1/2$ states by much more than the $k$-dependent energies restores these polarizations, $-1$ for $m=\pm3/2$ and $+1$ for $m=\pm1/2$. The strength $1/3$ is not kept exactly, because strain mixes the $m=\pm1/2$ states with the split-off level. The sign of the strain decides which pair lies on top, and light just above the gap excites that pair alone and gives full polarization of the corresponding sign.

### (c) Polarization and spin-orbit expectation value

Write a normalized valence state as $\sum_{j}X_j v_j$, where each $v_j$ is a two-component spinor. The created electron has spinor $p_0\sum_j e_jv_j$. In a spherical band, averaging over the direction of $\mathbf k$ is equivalent to fixing the state and averaging over the beam direction $\mathbf m$, with spin measured along $\mathbf m$. For this light

$$e_i^*e_j=\frac12\left(\delta_{ij}-m_im_j+i\sum_k\epsilon_{ijk}m_k\right).$$

The averages are $\overline{m_k}=0$ and $\overline{m_im_j}=\delta_{ij}/3$, and products of three components average to zero. The mean strength is

$$F=\sum_{ij}\frac12\left(\delta_{ij}-\frac{\delta_{ij}}3\right)v_i^\dagger v_j=\frac13.$$

In the mean spin, the antisymmetric term alone survives:

$$S=\sum_{ijl}\frac{i}{6}\epsilon_{ijl}\,v_i^\dagger\sigma_lv_j=-\frac16\langle\mathbf L\cdot\boldsymbol\sigma\rangle,$$

because $(L_l)_{ij}=-i\epsilon_{lij}=-i\epsilon_{ijl}$. Therefore

$$P_b=\frac SF=-\frac12\langle\mathbf L\cdot\boldsymbol\sigma\rangle_b.$$

Since $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$ for definite $J$, it equals $1$ for $J=3/2$ and $-2$ for $J=1/2$. The polarizations are $-1/2$ and $+1$.

The six-state cancellation holds at each $\mathbf k$, even without the directional average. By completeness, the summed spin is $|p_0|^2(\mathbf e^*\cdot\mathbf e)\,\mathrm{Tr}\,\sigma_z=0$, however the valence states are mixed. It is a statement about equal weights at one $\mathbf k$, whereas light of one photon energy selects a different $k$ in each band.

### (d) Dependence on photon energy

The heavy states, $|{+1}\uparrow\rangle$ and $|{-1}\downarrow\rangle$ along $\mathbf n$, have no orbital component along $\mathbf n$. They keep $\langle\mathbf L\cdot\boldsymbol\sigma\rangle=1$ and have energy $E_h=-(g_1-2g)q$.

For projection $+1/2$ along $\mathbf n$, the $J=3/2$ and $J=1/2$ states are

$$\sqrt{\tfrac23}|0\uparrow\rangle+\sqrt{\tfrac13}|{+1}\downarrow\rangle,\qquad
\sqrt{\tfrac13}|0\uparrow\rangle-\sqrt{\tfrac23}|{+1}\downarrow\rangle.$$

The diagonal elements of $\Pi_{\mathbf n}$ are $2/3$ and $1/3$, and the off-diagonal element is $\sqrt2/3$. Inserting them in $H$ gives

$$H_{1/2}=\begin{pmatrix}-(g_1+2g)q&-2\sqrt2\,gq\\-2\sqrt2\,gq&-\Delta-g_1q\end{pmatrix}.$$

The projection $-1/2$ gives the same energies. With $A$ and $B$ the diagonal elements and $R=\sqrt{(A-B)^2+32g^2q^2}$, the energies are $(A+B\pm R)/2$: upper sign for the light band, lower for the split-off band. The $J=1/2$ weight is $s=\frac12[1\mp(A-B)/R]$, and

$$\langle\mathbf L\cdot\boldsymbol\sigma\rangle=(1-s)-2s=1-3s.$$

The pair energy above the gap is $W_b=q/m_e-E_b$. At fixed photon energy the number of pairs is proportional to $k^2\,dk/dW_b$. Since $dq=k\,dk$, this is

$$D_b\propto\frac{\sqrt q}{dW_b/dq}.$$

The slope follows from $H$ being linear in $q$: the spin-orbit term has expectation value $-\Delta s$, so $q\,dE_b/dq=E_b+\Delta s$. Every state has mean strength $1/3$, hence

$$P=-\frac12\,\frac{\sum_bD_b\langle\mathbf L\cdot\boldsymbol\sigma\rangle_b}{\sum_bD_b}.$$

For each photon energy, $W_b(q)=\hbar\omega-E_g$ was solved numerically by root bracketing. The last column omits the split-off channel but keeps its mixing into the light band.

| Photon energy (eV) | $P$ (%) | $P$ without channel (%) |
|---|---:|---:|
| 1.51 | −50.0 | −50.0 |
| 1.60 | −49.5 | −49.5 |
| 1.80 | −44.3 | −44.3 |
| 1.82 | −30.3 | −43.4 |
| 1.90 | −18.4 | −39.6 |
| 2.10 | −10.0 | −29.6 |
| 2.30 | −7.0 | −22.1 |

The polarization does not vanish at the split-off threshold, $1.5+0.3=1.8$ eV. Just above it, the new channel has $D\propto\sqrt{\hbar\omega-E_g-\Delta}$. It starts from zero, so $P$ is continuous, but with an infinite slope, which explains the rapid change by 1.82 eV.

The loss before threshold comes from mixing. To leading order the light band has $s\approx8g^2q^2/\Delta^2$. At 1.60 eV, $q\approx0.10/26.29=0.0038$ eV, giving $s\approx0.008$ and $P_l\approx-0.5+1.5s=-0.488$. With the light band's edge share $1/(1+2.05)=0.33$, the total is about $-0.496$, close to the full model's $-0.495$. At this photon energy the wave vector is $0.032$ Å$^{-1}$ in the light band and $0.040$ Å$^{-1}$ in the heavy band.

At 2.10 eV the heavy, light and split-off channels supply 46.6, 36.3 and 17.1 percent of the electrons, with polarizations $-50.0$, $-3.3$ and $+84.8$ percent. Thus

$$P=0.466(-0.500)+0.363(-0.033)+0.171(0.848)=-0.10.$$

Both the opposite spin of the split-off channel and the altered light band matter here.

For $q\gg\Delta$ the kinetic term fixes the orbitals. The light band becomes $|{+1}\downarrow\rangle$ and its partner, with $\langle\mathbf L\cdot\boldsymbol\sigma\rangle=-1$; the split-off band becomes purely longitudinal, with value $0$. Heavy and light bands then have equal slopes and equal $D_b$, so their spins cancel and $P\to0$. This is a limit of the model, not a range where it describes GaAs. The model also leaves out valence-band warping and the nonparabolicity and p character of the conduction band, so the percentages well above the gap belong to the model and are not predictions for GaAs. Spin relaxation, also neglected, changes the polarization after creation.

Numerical values quoted here were computed with a short program.
